# How a wrong Poisson ratio shifts the inferred Young modulus

## A material that does not narrow

Take a bar that keeps its width when it is pulled. Its Poisson ratio $\nu$, the sideways contraction divided by the lengthwise extension, is zero. Glue its sides to rigid walls that let it slide lengthwise, and pull again. The walls have nothing to do, because the sides were not going to move. The stiffness is the same with free sides and with held sides.

These two stiffnesses have names. The Young modulus $E$ is lengthwise stress divided by lengthwise strain when the sides are free. The longitudinal modulus $M$ is the same quotient when the sides cannot move. For $\nu=0$ they are equal, and a measurement of $M$ is a measurement of $E$.

An ordinary solid does narrow when pulled. Holding its sides then requires a sideways pull, and that pull opposes the lengthwise extension. The held solid is stiffer, so $M>E$. Sound pulses sent through a thin film measure $M$, while $E$ is often the quantity wanted. The conversion needs $\nu$, and for a porous dielectric film $\nu$ may be no more than a guess. Suppose that the guess is 0.25 and the truth is 0.30. How wrong is $E$?

## The estimate on an envelope

Let the lengthwise strain be $\varepsilon$. With free sides, each sideways direction contracts by $\nu\varepsilon$. To undo this contraction, pull on each side with a stress of about $E\nu\varepsilon$. Each sideways pull in turn shortens the bar by $\nu$ times the strain it produces, which is $\nu\cdot\nu\varepsilon=\nu^2\varepsilon$. There are two sideways directions, so the lengthwise stress must supply an extra $2\nu^2E\varepsilon$. To leading order in $\nu$,

$$M\approx E(1+2\nu^2),\qquad \frac{E}{M}\approx 1-2\nu^2 .$$

For $\nu=0.25$ this gives $1-0.125=0.875$, and for $\nu=0.30$ it gives $1-0.18=0.82$. The quotient is about 1.07, an overestimate of 7 percent. The form for $M$ would give $1.18/1.125=1.05$ instead, because the two forms agree only to leading order.

The direction is right: too small a $\nu$ credits too little of the measured stiffness to the held sides, and so too much to $E$. The size is too low, because one effect of the same kind has been dropped. The pull on one side also contracts the other side, which must then be pulled harder. If $s$ is the sideways stress and $\sigma$ the lengthwise stress, the balance is $s=\nu(\sigma+s)$, not $s=\nu\sigma$. Its solution is larger by the factor $1/(1-\nu)$. Multiplying the correction $2\nu^2$ by this factor gives

$$\nu=0.25:\quad 1-\frac{0.125}{0.75}=0.833,\qquad
\nu=0.30:\quad 1-\frac{0.18}{0.70}=0.743 .$$

The quotient is now 1.12, an overestimate of 12 percent.

## The controlled derivation

Let axis 3 be the film normal and axes 1 and 2 lie in the film. Tensile stresses $\sigma_i$ and extensions $\varepsilon_i$ are positive. The film is taken as linear, isotropic and uniform on the scale of the pulse, and the strains are small. A stress along one axis stretches that axis by $\sigma/E$ and contracts the other two by $\nu\sigma/E$. Because the response is linear, the effects of three stresses add:

$$\varepsilon_3=\frac{\sigma_3-\nu(\sigma_1+\sigma_2)}{E},\qquad
\varepsilon_1=\frac{\sigma_1-\nu(\sigma_2+\sigma_3)}{E},$$

and $\varepsilon_2$ follows by exchanging 1 and 2.

Now let a flat pulse travel along the normal of a film that is very wide compared with its thickness. Every point at the same depth moves alike, and no sideways direction is preferred. The material moves only along axis 3, so $\varepsilon_1=\varepsilon_2=0$. By symmetry $\sigma_1=\sigma_2=s$, and the condition $\varepsilon_1=0$ reads

$$s-\nu s-\nu\sigma_3=0\quad\Rightarrow\quad s=\frac{\nu}{1-\nu}\,\sigma_3 .$$

Insert this in the expression for $\varepsilon_3$:

$$\varepsilon_3=\frac{\sigma_3-2\nu s}{E}=\frac{\sigma_3}{E}\left(1-\frac{2\nu^2}{1-\nu}\right).$$

Since $M=\sigma_3/\varepsilon_3$, the conversion is

$$E=M f(\nu),\qquad f(\nu)=1-\frac{2\nu^2}{1-\nu}.$$

Over a common denominator the numerator is $1-\nu-2\nu^2=(1+\nu)(1-2\nu)$, so the same function can be written

$$f(\nu)=\frac{(1+\nu)(1-2\nu)}{1-\nu}.$$

The first form shows the physics: the subtracted term is the share of $M$ lent by the held sides. The second is convenient for arithmetic:

$$f(0.25)=\frac{\tfrac54\cdot\tfrac12}{\tfrac34}=\frac56,\qquad
f(0.30)=\frac{\tfrac{13}{10}\cdot\tfrac25}{\tfrac7{10}}=\frac{26}{35}.$$

The measured $M$ is the same whichever $\nu$ is used afterwards, so it cancels:

$$\frac{E_{\text{inferred}}}{E_{\text{true}}}=\frac{5/6}{26/35}=\frac{175}{156}=1.122 .$$

The inferred modulus is 12.2 percent above the true one. The reverse mistake, using 0.30 when the truth is 0.25, gives the factor $156/175$, which is 10.9 percent below the true value. The two percentages differ because each is taken relative to a different true $E$.

## Comparing the estimates

The leading-order estimate gave 7 percent, and the full ratio is 12.2 percent. A correction factor $1/(1-\nu)$ of only 1.33 or 1.43 matters this much because the error depends on the difference between two lent shares. That difference grows from $0.18-0.125=0.055$ to $0.257-0.167=0.090$. It is also divided by the true $E/M$, which falls from 0.82 to 0.743.

A different quick estimate uses the slope of $f$. The quotient rule gives

$$f'(\nu)=-2\,\frac{2\nu(1-\nu)+\nu^2}{(1-\nu)^2}=-\frac{2\nu(2-\nu)}{(1-\nu)^2}.$$

This is negative for $0<\nu<1/2$, so in that range too small a $\nu$ gives too large an $E$. At the true value, $f'(0.30)=-2.08$. Dividing by $f(0.30)=0.743$ gives a relative slope of $-2.80$, and a shift of $-0.05$ in $\nu$ then predicts an overestimate of 14.0 percent.

This is too high because $f$ is curved. Since $\nu(2-\nu)=1-(1-\nu)^2$, the slope can be written $f'=2-2/(1-\nu)^2$, and therefore $f''=-4/(1-\nu)^3<0$. The curve becomes less steep as $\nu$ falls from 0.30 to 0.25, while the tangent keeps its initial steepness.

It is better to take the relative slope halfway, at $\nu=0.275$, where $f'/f=-2.281$. The change in $\ln f$ is the integral of $f'/f$, and the midpoint value times the interval approximates it: $(-2.281)(-0.05)=0.114$. The ratio is then $e^{0.114}$, an overestimate of 12.1 percent.

## Two other cases

**One side held.** Consider a strip held along axis 2 but free along axis 1. Now $\sigma_1=0$, and $\varepsilon_2=0$ requires $\sigma_2=\nu\sigma_3$. Then

$$\varepsilon_3=\frac{\sigma_3-\nu\sigma_2}{E}=\frac{(1-\nu^2)\,\sigma_3}{E}.$$

If the measured quantity is $P=\sigma_3/\varepsilon_3$, the conversion is $E=P(1-\nu^2)$. The same mistake in $\nu$ gives $0.9375/0.91$, an overestimate of 3.0 percent. The lent share is $\nu^2$ here, against $2\nu^2/(1-\nu)$ with both sides held. The sensitivity to $\nu$ thus belongs to the kind of measurement as well as to the material.

**Nearly incompressible material.** Write $\nu=\tfrac12-\delta$ with $\delta$ small and positive. Then

$$f=\frac{(\tfrac32-\delta)(2\delta)}{\tfrac12+\delta}\approx 6\delta .$$

With held sides, a stretch must change the volume, which such a material strongly resists. With free sides it can narrow instead. Hence $E$ is a small fraction of $M$, and a relative error in $\delta$ passes directly into $E$. If $\delta$ is guessed twice too large, $E$ comes out about twice too large. In this limit a longitudinal measurement is a poor route to $E$.

## From an echo to a modulus

Let $u(z,t)$ be the displacement along the normal at depth $z$, and $\rho$ the density. A thin slice of thickness $dz$ has mass $\rho\,dz$ per unit area. The net force on it per unit area is the difference of stress between its faces, $(\partial\sigma_3/\partial z)\,dz$. With $\sigma_3=M\,\partial u/\partial z$, Newton's law becomes

$$\rho\,\frac{\partial^2u}{\partial t^2}=M\,\frac{\partial^2u}{\partial z^2}.$$

A pulse of fixed shape, $u=F(z-vt)$, satisfies this if $\rho v^2F''=MF''$, so $M=\rho v^2$. A pulse that crosses a film of thickness $d$ and returns from a sharp lower boundary takes the time $t_e=2d/v$. Therefore

$$M=\rho\left(\frac{2d}{t_e}\right)^2 .$$

Picosecond ultrasonics works in this way: a short light pulse launches the sound, and a second one detects the echo. A transparent film is usually given a thin metal coating to absorb the light; the model here leaves that coating out. The omission is not small, because the mass of the coating delays the echo. For the film and the 5 ps pressure pulse described below, on a silicon base, 10 nm of aluminium delays the echo peak from 200 to about 206 ps. If $t_e=2d/v$ is used uncorrected, this lowers $M$ by 5.5 percent, and 20 nm lowers it by about 10 percent. A real analysis must model the coating.

Take a porous organosilicate (SiCOH) film with rough, typical parameters: $d=300$ nm, $\rho=1.20$ g/cm³ and $t_e=200$ ps. The sound speed is $600\ \text{nm}/200\ \text{ps}=3000$ m/s, and

$$M=(1200\ \text{kg/m}^3)(3000\ \text{m/s})^2=10.80\ \text{GPa}.$$

With the true ratio 0.30, $E=0.7429\times10.80=8.02$ GPa. With the assumed ratio 0.25, $E=0.8333\times10.80=9.00$ GPa. The difference is 0.98 GPa, or 12.2 percent of 8.02 GPa.

The same echo is compatible with a wide range of Young moduli. At fixed $M$, a ratio of 0.20 would give 9.72 GPa and a ratio of 0.35 would give 6.73 GPa. One measured number cannot fix two unknown constants. A second, independent elastic measurement is needed to find $\nu$.

How good must it be? To keep the overestimate at 5 percent when the truth is 0.30, $f$ may rise to $1.05\times0.7429=0.780$. Then $2\nu^2/(1-\nu)=0.220$, or $2\nu^2+0.220\nu-0.220=0$, whose positive root is $\nu=0.281$. An error of about 0.02 in $\nu$ already costs 5 percent in $E$.

The whole chain can be run numerically. A model film with $E=8.02$ GPa and $\nu=0.30$ was cut into 600 slices on a rigid base. Its top was struck by a pressure pulse of Gaussian shape with a standard deviation of 5 ps, and Newton's law was followed in steps of 0.05 ps. The echo returned after 200.05 ps, which gives $M=10.79$ GPa. Conversion with $\nu=0.25$ gives $E=9.00$ GPa, 12.1 percent above the value put in. The echo time differs from 200 ps by one time step.

## What the model leaves out

**Thickness and density.** Since $M\propto\rho d^2$ at fixed echo time, a thickness entered 2 percent too high raises $E$ by 4.0 percent, and a density entered 5 percent too high raises it by 5.0 percent. Errors of the opposite sign would partly hide the Poisson error.

**Anisotropy.** A deposited film may differ in stiffness between its plane and its normal. Let the plane itself be isotropic, and write $\sigma_3=C_{33}\varepsilon_3+2C_{13}\varepsilon_1$ and $\sigma_1=(C_{11}+C_{12})\varepsilon_1+C_{13}\varepsilon_3$ for equal strains $\varepsilon_1=\varepsilon_2$. The echo measures $C_{33}$. Free sides mean $\sigma_1=0$, so $\varepsilon_1=-C_{13}\varepsilon_3/(C_{11}+C_{12})$, and the Young modulus along the normal is

$$E_3=C_{33}-\frac{2C_{13}^2}{C_{11}+C_{12}}.$$

Keep $C_{33}$, $C_{13}$ and $C_{12}$ at their values for the isotropic film with $\nu=0.30$. Making $C_{11}$ 10 percent larger than $C_{33}$ raises $E_3$ by 2.3 percent, and making it 10 percent smaller lowers $E_3$ by 2.6 percent. This is a mild case. The same changes move the Young modulus in the plane by $+14.5$ and $-14.8$ percent, and the echo does not see them. A change of 10 percent in $C_{13}$ alone moves $E_3$ by about 7 percent.

**Slow relaxation.** A solid with internal friction is softer in a slow test than in a fast one. Suppose that its relaxation times $\tau$ are spread evenly in $\ln\tau$, with strength $H$ per unit of $\ln\tau$. In one relaxation of unit strength, a part $q$ of the stress follows the strain but decays in the time $\tau$, so $dq/dt=d\varepsilon/dt-q/\tau$. For an oscillation $e^{i\omega t}$ at angular frequency $\omega$, with $x=\omega\tau$, this gives $q/\varepsilon=ix/(1+ix)=(x^2+ix)/(1+x^2)$. Each relaxation thus adds $x^2/(1+x^2)$ to the elastic part of the modulus and $x/(1+x^2)$ to the lossy part $M''$, both multiplied by its strength. Summing the lossy parts, with $d\ln\tau=dx/x$, gives

$$M''=H\int_0^\infty\frac{dx}{1+x^2}=\frac{\pi}{2}H .$$

The elastic part of each relaxation rises from 0 to 1 as $x$ goes from 0 to infinity, so the summed elastic part rises by $H$ per unit of $\ln\omega$. Between a slow and a fast frequency it changes by

$$\Delta M=\frac{2}{\pi}M''\ln\frac{\omega_{\text{fast}}}{\omega_{\text{slow}}}.$$

A 5 ps pulse has a characteristic frequency $1/(2\pi\cdot5\ \text{ps})=31.8$ GHz. With an assumed loss tangent $M''/M=0.003$, the modulus at 1 Hz is 4.6 percent lower. If $\nu$ does not change with frequency, $E$ drops by the same fraction. The result is proportional to the assumed loss, so a lossier film could show a difference as large as the Poisson error. It also depends on the assumed even spread of relaxation times. For a single relaxation the elastic part is $x$ times the lossy part, so with the same loss tangent the drop depends strongly on $x$ at the pulse frequency: it is 0.03 percent at $x=0.1$ and 0.3 percent at $x=1$, but 3 percent at $x=10$ and 30 percent at $x=100$. A single slow relaxation can thus far exceed the 4.6 percent.

**Stretching without heat flow.** In a time $1/\omega$ heat of diffusivity $D$ spreads over a length $\sqrt{D/\omega}$, while the stretched region of a sound wave has a size $v/\omega$. Heat flow is negligible when $\omega D/v^2\ll1$. For a thermal conductivity up to 1 W/(m K) this number is below 0.02 at 31.8 GHz, so the pulse stretches the film without heat flow. At much higher frequencies the condition fails. If the film is heated by $\Delta T$ with its strain fixed, its stress changes by $-K\beta\,\Delta T$, where $K$ is the bulk modulus and $\beta$ the volume expansion. Let $A$ be the free energy and $S$ the entropy, both per volume. Then $dA=\sigma_3\,d\varepsilon-S\,dT$. The mixed second derivative of $A$ is the same in either order, so $\partial S/\partial\varepsilon=-\partial\sigma_3/\partial T=K\beta$. A stretch $\varepsilon$ at fixed temperature therefore raises the entropy per volume by $K\beta\varepsilon$. At fixed entropy the film must cool instead: $\rho c\,\Delta T/T=-K\beta\varepsilon$, with $c$ the specific heat at fixed strain. The cooling adds the stress $-K\beta\,\Delta T$, so the modulus rises by $T(K\beta)^2/(\rho c)$.

Equal stress $\sigma$ on all axes gives each the strain $(1-2\nu)\sigma/E$, hence $K=E/[3(1-2\nu)]=6.69$ GPa. With assumed values $T=300$ K, $\beta=45$ ppm/K and $c=1000$ J/(kg K), the rise is 0.023 GPa, or 0.21 percent of $M$.

**Finite spot and pores.** If the pulse is launched evenly over a disc of radius 10 µm, a wave in the film needs 3333 ps to bring news of the edge to the centre. A detour through a silicon substrate, where sound is faster but stays below 10 km/s, still takes more than 1000 ps. The echo is back after 200 ps, so at the centre the sides are indeed held. The pulse wavelength is $v/(31.8\ \text{GHz})=94$ nm. For pores of radius $a=1$ nm and wave number $k=2\pi/(94\ \text{nm})$, the parameter $(ka)^2$ is 0.0044. The pores are thus much smaller than the wavelength, as treating the film as uniform requires. The size of the remaining correction is not calculated here.

## Reading the result for a real film

The film with $E=8.02$ GPa is an illustration; the modulus of a real porous SiCOH film depends on its porosity and treatment. The assumptions varied above include isotropy, a modulus independent of frequency, and correct values of thickness and density. The chosen errors in thickness and density, the assumed relaxation and the change of $C_{11}$ each move the modulus along the normal by about 2 to 5 percent. Each of these is smaller than the 12 percent from the Poisson ratio, but several acting in the same direction could match it. An uncorrected metal coating can approach it alone, and if the in-plane modulus is wanted, a 10 percent anisotropy exceeds it. The factor $175/156$ describes the conversion step alone. It tells how far the wrong $\nu$ displaces $E$, given a correct $M$ and an isotropic film. Once the film is cut into long lines much narrower than the pulse wavelength, with empty gaps between them, each line is free across its width but still held along its length. This is the strip case above, so the stiffness that sets the sound speed is close to $E/(1-\nu^2)$ instead of $M$. The lines must be very narrow: at 31.8 GHz the density times the squared group velocity is 3 percent below this value for a width of 10 nm, 14 percent below for 20 nm, and half of it for 30 nm. If the gaps are filled with metal, as in an interconnect, the sides are not free and the strip result does not apply.
